# Effective Kane energy of ZnO from its electron mass and gap: test program

```python
"""Effective Kane energy of ZnO from its electron mass and gap.

Result under test (Hartree atomic units): 1/m = 1 + E_P/E_g, so that
E_P = E_g*(1/m - 1), where
  m    band-edge electron mass in free-electron masses
  E_g  gap between the s-like conduction and p-like valence states
  p    momentum matrix element between them, E_P = 2*p**2
Also tested: remote-band, band-filling and polaron corrections.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def curvature(energy, h=2e-3):
    """Second derivative at zero, five-point formula."""
    return (-energy(2*h) + 16*energy(h) - 30*energy(0.0)
            + 16*energy(-h) - energy(-2*h)) / (12*h*h)


def slope(function, x, h):
    return (function(x + h) - function(x - h)) / (2*h)


def kane_levels(k, p, gap, direction):
    """Eigenvalues of the s, px, py, pz Hamiltonian."""
    ham = np.eye(4) * k*k/2
    ham[0, 0] += gap
    ham[0, 1:] = ham[1:, 0] = k*p*np.array(direction)
    return np.linalg.eigvalsh(ham)


def kane_energy(mass, gap):
    return gap * (1/mass - 1)


# Inputs and the inversion
mass, gap_ev = 0.28, 3.4
gap = gap_ev / HARTREE_EV
ep_ev = kane_energy(mass, gap_ev)
ep = ep_ev / HARTREE_EV
p_cv = np.sqrt(ep/2)
assert abs(ep_ev - 8.7) < 0.05

# Independent inversion: search for p that makes the diagonalized mass right
along_x, oblique = (1.0, 0.0, 0.0), (1/3, 2/3, 2/3)


def diagonalized_mass(p, direction):
    return 1/curvature(lambda k: kane_levels(k, p, gap, direction)[-1])


p_search = brentq(lambda p: diagonalized_mass(p, along_x) - mass, 0.1, 1.0)
ep_search_ev = 2*p_search**2 * HARTREE_EV
assert abs(ep_search_ev - ep_ev) < 1e-4
mass_oblique = diagonalized_mass(p_search, oblique)
assert abs(mass_oblique - mass) < 1e-6

# Light-hole mass of the same model
hole_mass = 1/(ep/gap - 1)
hole_diag = -1/curvature(lambda k: kane_levels(k, p_search, gap, along_x)[0])
assert abs(hole_mass - hole_diag) < 1e-4

# Sensitivities
dep_dm = -gap_ev/mass**2
dep_dgap = 1/mass - 1
assert abs(slope(lambda m: kane_energy(m, gap_ev), mass, 1e-5) - dep_dm) < 1e-4
assert abs(slope(lambda g: kane_energy(mass, g), gap_ev, 1e-4) - dep_dgap) < 1e-6


# Remote bands: one-dimensional crystal, gap at the zone boundary
lattice_a, v_fourier = 6.0, 0.10


def crystal(delta_k, half_size):
    """Plane-wave solution; returns wave numbers, energies, states."""
    g = 2*np.pi/lattice_a
    waves = g/2 + delta_k + g*np.arange(-half_size, half_size)
    off = v_fourier*np.ones(2*half_size - 1)
    ham = np.diag(waves**2/2) + np.diag(off, 1) + np.diag(off, -1)
    energies, states = np.linalg.eigh(ham)
    return waves, energies, states


def crystal_analysis(half_size):
    waves, energies, states = crystal(0.0, half_size)
    elements = states.T @ (waves*states[:, 1])
    true_ep = 2*elements[0]**2
    remote = 2*np.sum(elements[2:]**2/(energies[1] - energies[2:]))
    inverse_mass = curvature(lambda k: crystal(k, half_size)[1][1])
    cgap = energies[1] - energies[0]
    return cgap, inverse_mass, true_ep, remote, cgap*(inverse_mass - 1)


cgap, cinv, ctrue, cremote, cinverted = crystal_analysis(8)
crystal_shift = abs(cinverted - crystal_analysis(5)[4])
assert abs(cinv - (1 + ctrue/cgap + cremote)) < 1e-5
assert abs(cinverted - (ctrue + cremote*cgap)) < 1e-5
assert cremote < 0 and cinverted < ctrue - 1e-4
assert crystal_shift < 1e-5
remote_example = -0.5
ep_remote_ev = gap_ev*(1/mass - 1 - remote_example)

# Band filling: mass read at the Fermi wave vector
density_cm3 = 1e20
k_fermi = (3*np.pi**2*density_cm3*(BOHR_NM*1e-7)**3)**(1/3)
mass_fermi = 1/(1 + ep/np.sqrt(gap**2 + 2*k_fermi**2*ep))
velocity = slope(lambda k: kane_levels(k, p_search, gap, along_x)[-1],
                 k_fermi, 1e-4)
assert abs(k_fermi/velocity - mass_fermi) < 1e-5
fermi_ev = (kane_levels(k_fermi, p_cv, gap, along_x)[-1] - gap)*HARTREE_EV
ep_filled_ev = kane_energy(mass_fermi, gap_ev)
assert mass_fermi > mass and ep_filled_ev < ep_ev

# Polaron correction with rough typical dielectric data
eps_high, eps_static, phonon_ev = 3.7, 8.5, 0.072
omega = phonon_ev/HARTREE_EV
kappa = 1/eps_high - 1/eps_static


def coupling(band_mass):
    return kappa*np.sqrt(band_mass/(2*omega))


band_mass = brentq(lambda m: m*(1 + coupling(m)/6) - mass, 0.1, 0.28)
band_mass_alt = brentq(lambda m: m/(1 - coupling(m)/6) - mass, 0.1, 0.28)
alpha = coupling(band_mass)
nodes, weights = np.polynomial.legendre.leggauss(60)
x_grid = np.tan((nodes + 1)*np.pi/4)[:, None]
x_weight = (weights*np.pi/4)[:, None]*(1 + x_grid**2)


def self_energy(k):
    """Second-order phonon shift; q in units of sqrt(2*m*omega)."""
    q_unit = np.sqrt(2*band_mass*omega)
    denominator = omega*(1 + x_grid**2 - 2*k/q_unit*x_grid*nodes[None, :])
    integral = np.sum(x_weight*weights[None, :]/denominator)
    return -omega*kappa/(2*np.pi)*q_unit*integral


factor = -curvature(self_energy)*band_mass/alpha
assert abs(factor - 1/6) < 1e-3
assert abs(self_energy(0.0) + alpha*omega) < 1e-8
ep_polaron_ev = kane_energy(band_mass, gap_ev)
ep_polaron_alt_ev = kane_energy(band_mass_alt, gap_ev)
assert ep_polaron_ev > ep_ev

print(f"electron mass: {mass:.2f} m0")
print(f"gap: {gap_ev:.2f} eV = {gap:.5f} hartree")
print(f"1/m: {1/mass:.4f}")
print(f"1/m - 1: {1/mass - 1:.4f}")
print(f"Kane energy, formula: {ep_ev:.3f} eV = {ep:.4f} hartree")
print(f"Kane energy, root search: {ep_search_ev:.3f} eV")
print(f"mass along oblique direction: {mass_oblique:.4f} m0")
print(f"momentum matrix element p: {p_cv:.4f} a.u.")
print(f"Kane parameter P: {p_cv*HARTREE_EV*BOHR_NM:.4f} eV nm")
print(f"slip, free-electron 1 dropped: {gap_ev/mass:.2f} eV")
print(f"model light-hole mass: {hole_mass:.3f} m0")
print(f"dE_P/dm: {dep_dm:.2f} eV per m0")
print(f"dE_P/dE_g: {dep_dgap:.3f} eV per eV")
for trial in (0.26, 0.30):
    print(f"E_P for mass {trial:.2f} m0: {kane_energy(trial, gap_ev):.2f} eV")
for trial in (3.35, 3.45):
    print(f"E_P for gap {trial:.2f} eV: {kane_energy(mass, trial):.2f} eV")
print(f"crystal: lattice constant {lattice_a:.1f} bohr")
print(f"crystal: potential coefficient {v_fourier:.2f} hartree")
print(f"crystal: gap {cgap:.4f} hartree")
print(f"crystal: 1/m {cinv:.4f}")
print(f"crystal: true E_P {ctrue:.4f} hartree")
print(f"crystal: inverted E_P {cinverted:.4f} hartree")
print(f"crystal: remote term C {cremote:.4f}")
print(f"crystal: shift, 10 to 16 waves {crystal_shift:.1e} hartree")
print(f"ZnO, assumed remote term C: {remote_example:.1f}")
print(f"ZnO, E_P with that C: {ep_remote_ev:.2f} eV")
print(f"electron density: {density_cm3:.0e} cm^-3")
print(f"Fermi wave vector: {k_fermi/BOHR_NM:.3f} nm^-1")
print(f"Fermi energy above band edge: {fermi_ev:.3f} eV")
print(f"mass at Fermi wave vector: {mass_fermi:.4f} m0")
print(f"E_P inverted from that mass: {ep_filled_ev:.2f} eV")
print(f"dielectric constants: {eps_high:.1f} high, {eps_static:.1f} static")
print(f"phonon energy: {phonon_ev*1000:.0f} meV")
print(f"Froehlich coupling alpha: {alpha:.3f}")
print(f"self-energy factor by quadrature: {factor:.5f} (1/6 = {1/6:.5f})")
print(f"band mass, 1 + alpha/6 form: {band_mass:.4f} m0")
print(f"E_P from that band mass: {ep_polaron_ev:.2f} eV")
print(f"band mass, 1/(1 - alpha/6) form: {band_mass_alt:.4f} m0")
print(f"E_P from that band mass: {ep_polaron_alt_ev:.2f} eV")
print("all good")
```

Running it gives:

```
electron mass: 0.28 m0
gap: 3.40 eV = 0.12495 hartree
1/m: 3.5714
1/m - 1: 2.5714
Kane energy, formula: 8.743 eV = 0.3213 hartree
Kane energy, root search: 8.743 eV
mass along oblique direction: 0.2800 m0
momentum matrix element p: 0.4008 a.u.
Kane parameter P: 0.5771 eV nm
slip, free-electron 1 dropped: 12.14 eV
model light-hole mass: 0.636 m0
dE_P/dm: -43.37 eV per m0
dE_P/dE_g: 2.571 eV per eV
E_P for mass 0.26 m0: 9.68 eV
E_P for mass 0.30 m0: 7.93 eV
E_P for gap 3.35 eV: 8.61 eV
E_P for gap 3.45 eV: 8.87 eV
crystal: lattice constant 6.0 bohr
crystal: potential coefficient 0.10 hartree
crystal: gap 0.1984 hartree
crystal: 1/m 3.8304
crystal: true E_P 0.5664 hartree
crystal: inverted E_P 0.5614 hartree
crystal: remote term C -0.0249
crystal: shift, 10 to 16 waves 1.0e-09 hartree
ZnO, assumed remote term C: -0.5
ZnO, E_P with that C: 10.44 eV
electron density: 1e+20 cm^-3
Fermi wave vector: 1.436 nm^-1
Fermi energy above band edge: 0.270 eV
mass at Fermi wave vector: 0.3020 m0
E_P inverted from that mass: 7.86 eV
dielectric constants: 3.7 high, 8.5 static
phonon energy: 72 meV
Froehlich coupling alpha: 1.026
self-energy factor by quadrature: 0.16666 (1/6 = 0.16667)
band mass, 1 + alpha/6 form: 0.2391 m0
E_P from that band mass: 10.82 eV
band mass, 1/(1 - alpha/6) form: 0.2328 m0
E_P from that band mass: 11.21 eV
all good
```
